Oxygen Pressure and the Neutral Vacancy Energy in Silica

**Exercise**

Silica is annealed at 1300 K in oxygen gas, first at 760 Torr and then at 7.6×10⁻⁸ Torr. The temperature is the same in both anneals, and the solid has time to reach equilibrium with the gas. Treat the gas as ideal and made of O₂ molecules.

(a) Find how the formation energy of a neutral oxygen vacancy depends on the oxygen pressure, and evaluate its change between the two anneals.

(b) The formation energy is roughly 5.5 eV when the removed atom is counted as half of an isolated O₂ molecule in its lowest state. Find the formation energy and the equilibrium vacancy density at each pressure. Take a rough volume of 23 Å³ per oxygen site.

(c) State when the result stops being valid.

For the molecule use the rough values 1.2 Å for the bond length and 0.20 eV for the vibrational quantum, with an atomic mass of 16 u. The algebra is in atomic units, so ħ = 1, and kT is an energy.

**Hints**

1. Where does the removed atom go, and how many gas molecules does it make?
2. The chemical potential is the derivative of the gas free energy with respect to the number of molecules. Which factors of the partition function contain the volume?
3. For the density, minimise the free energy of solid and gas together, keeping the number of oxygen atoms fixed.
4. Ask what else, besides the gas, could fix the oxygen chemical potential.

**Solution**

*The oxygen balance.* Let E_bulk be the energy of perfect silica and E_vac that of the same piece with one neutral vacancy. At finite temperature both are read as free energies that include the vibrations of the solid, but not the choice of which site is vacant. The removed atom joins the gas as half a molecule. Let ε be the energy of an O₂ molecule in its vibrational ground state without rotation, and count the molecular chemical potential μ₂ from ε. Then

E_f = E_vac − E_bulk + ½(ε + μ₂) = E₀ + μ_O,

E₀ = E_vac − E_bulk + ½ε,  μ_O = ½μ₂.

The sign of μ_O is positive because the atom is delivered to the gas. A gas with a low chemical potential accepts it at low cost.

*The chemical potential.* For N molecules in a volume V, with q the partition function of one molecule,

F = −kT ln(q^N/N!).

Stirling's formula, ln N! ≈ N ln N − N, gives

F = −NkT ln q + kT(N ln N − N),

μ₂ = ∂F/∂N = −kT ln q + kT ln N = −kT ln(q/N).

The factor q is a product of a translational and an internal part. In a box of side L, a molecule of mass M has levels π²n²/(2ML²) for each direction. They are closely spaced compared with kT, so the sum becomes an integral:

Σ exp[−π²n²/(2ML²kT)] ≈ ∫₀^∞ exp[−π²n²/(2ML²kT)] dn = L(MkT/2π)^(1/2).

Three directions give V(MkT/2π)^(3/2), hence

q = V(MkT/2π)^(3/2) q_int.

The internal part contains three factors. The electronic ground state is a spin triplet, which gives 3. The two nuclei are identical and have no spin, and with this electronic state they allow only odd rotational quantum numbers J. With moment of inertia I, the sum over odd J is about half the integral over all J:

½∫₀^∞ (2J+1) exp[−J(J+1)/(2IkT)] dJ = ½·2IkT = IkT.

Vibrational levels counted from the lowest one, with quantum ω, give a geometric series. Together,

q_int = 3IkT/(1 − e^(−ω/kT)).

This depends on temperature but not on volume. The pressure therefore follows from the translational factor alone:

p = −∂F/∂V = NkT ∂(ln q)/∂V = NkT/V.

Replacing V/N by kT/p in μ₂ gives

μ_O = −½kT ln[(kT/p)(MkT/2π)^(3/2) q_int].

*The change.* Subtract the values at p₁ and p₂ at the same T. The mass, the internal factor and E₀ cancel, which leaves

E_f(p₂) − E_f(p₁) = ½kT ln(p₂/p₁).

At 1300 K, kT = 0.11203 eV. The pressure ratio is 10⁻¹⁰, whose logarithm is −23.026. Therefore

ΔE_f = ½ × 0.11203 eV × (−23.026) = −1.290 eV,

or −0.0474 hartree. Each decade of pressure contributes −0.129 eV. The factor ½ is there because one atom makes half a molecule; without it the change would come out as −2.58 eV.

The change is entirely entropic. At fixed temperature the energy of an ideal gas does not depend on its volume, but at the lower pressure each molecule has 10¹⁰ times more room. Half a molecule then gains the entropy ½k ln 10¹⁰, and multiplying by T gives the 1.29 eV.

The same change was computed from explicit sums over box and rotational levels for 200 molecules. The box was sized by pV = NkT, and the numerical volume derivative of F reproduced each pressure to within 0.1 percent. The change came out as −1.2898 eV, against −1.2897 eV from the formula.

*The absolute values.* At 760 Torr the degeneracy parameter (p/kT)(2π/MkT)^(3/2) is 3.5×10⁻⁹. Being so small, it also justifies the factor 1/N! for a classical gas. The internal factor is about 1110, so

μ_O = −½ × 0.11203 eV × ln(1110/3.5×10⁻⁹) = −1.48 eV.

With one more digit, these rough molecular data give μ_O = −1.483 eV at the high pressure and −2.773 eV at the low one. Hence

E_f(760 Torr) = 5.5 − 1.483 = 4.02 eV,

E_f(7.6×10⁻⁸ Torr) = 5.5 − 2.773 = 2.73 eV.

The second decimal serves to show the difference; the rough value of E₀ does not support it in either energy alone.

*The vacancy density.* Let n of S oxygen sites be vacant. The gas, which had N₀ molecules at n = 0, then has N₀ + n/2. Apart from a constant, and with gas energies counted from ε, the total free energy is

F_tot = nE₀ − kT ln{S!/[n!(S−n)!]} + F_gas(N₀ + n/2).

By Stirling's formula the derivative of the logarithm with respect to n is ln[(S−n)/n]. The derivative of the gas term is ½μ₂ = μ_O. At the minimum,

E₀ + μ_O − kT ln[(S−n)/n] = 0.

With x = n/S this reads x/(1−x) = e^(−E_f/kT), so

x = 1/(1 + e^(E_f/kT)).

When E_f is much larger than kT, x ≈ e^(−E_f/kT). Inserting the pressure dependence of E_f gives x ∝ p^(−1/2). Ten decades of pressure thus produce five decades of vacancies.

One site per 23 Å³ is 4.3×10²² sites per cm³. The densities are

4.3×10²² × e^(−4.017/0.11203) = 1.2×10⁷ cm⁻³ at 760 Torr,

4.3×10²² × e^(−2.727/0.11203) = 1.2×10¹² cm⁻³ at 7.6×10⁻⁸ Torr.

Their ratio is far more reliable than either value. An error of 0.5 eV in E₀ would multiply both densities by the same factor, e^(0.5/0.112) ≈ 90 or its inverse. Here 5.5 eV has been used as the free energy at 1300 K. If it is a zero-temperature value, the loss of the oxygen vibrations raises E₀ by roughly 0.2 to 0.35 eV and lowers both densities by about an order of magnitude.

*When vacancies are not rare.* The square-root law weakens when x is no longer negligible or when the released oxygen changes the gas pressure. Both effects appear in a closed model with 10¹⁰ sites, 10¹⁰ initial molecules and E₀ lowered to 3.5 eV. Summing over vacancy numbers gives x = 1.514×10⁻⁸ at the high pressure and 1.511×10⁻³ at the low one. The ratio is 9.981×10⁴, which is 0.19 percent below 10⁵. Of this, 0.15 percent is the factor 1−x. The remaining 0.04 percent arises because the released atoms raise the number of molecules by the fraction x/2 ≈ 0.08 percent, and the vacancy density follows the inverse square root of the pressure.

*Small corrections.* Forces between molecules add a volume B per molecule, where B is the second virial coefficient, so μ₂ rises by Bp and μ_O by ½Bp. A Lennard-Jones estimate with a rough well depth of 120 K (times k) and a diameter of 3.5 Å gives 1.3×10⁻⁵ eV at 760 Torr. The work of that pressure on the volume of one oxygen site is 1.5×10⁻⁵ eV. An error of 10 K in the common temperature matters more: it alters the 1.29 eV by 0.0099 eV.

*The real oxide, and where the result fails.* A temperature of 1300 K and a pressure of 760 Torr are ordinary conditions for furnace oxidation of silicon. Pure oxygen at 7.6×10⁻⁸ Torr is not: it is a high vacuum. In an oxide grown on silicon, the assumption that the gas sets μ_O can fail. Where silica is in equilibrium with silicon, the reaction Si + O₂ → SiO₂ sets it instead, at half the formation energy of silica per formula unit. This is roughly −4.7 eV if the thermal parts of the two solids are neglected. Then

E_f = 5.5 − 4.7 = 0.8 eV,

which is 3.2 eV below the value for 760 Torr, whatever the pressure of the distant gas. The thermal parts of the two solids lower this μ_O by about 0.3 eV more. If the 5.5 eV is a zero-temperature value, E₀ rises at 1300 K by a similar amount, roughly 0.2 to 0.35 eV, because three oxygen vibrations are lost with the atom. The two shifts then largely cancel in E_f. The pressure formula should therefore not be applied at an equilibrated Si/SiO₂ interface.

The same number limits the formula for silica without silicon. In this estimate, the oxide would reduce to silicon below μ_O = −4.7 eV. With this value the formula gives an O₂ pressure of order 10⁻²² Torr. That is only a crude estimate: each 0.1 eV in the limit changes the pressure by a factor e^(0.2/0.112) ≈ 6, and the neglected thermal parts of the solids amount to a few tenths of an eV. They lower the limit, so the true pressure is smaller still, by a factor e^(0.6/0.112) ≈ 200 if they amount to 0.3 eV. Both anneals lie well above the limit in any case. Loss of silica as SiO vapour is not included. It matters mainly where silicon is present: at this temperature the reaction Si + SiO₂ → 2SiO can consume an oxide film in vacuum, so the low-pressure anneal is meant for silica without silicon. The densities are also equilibrium values: if the anneal is too short for oxygen to be exchanged, they are not reached.

**Variation 1: some molecules dissociate**

*Suppose 7.6×10⁻⁸ Torr is the total pressure of molecules and atoms. How does the answer change?*

In equilibrium an atom in the gas has the same chemical potential as half a molecule. For the atomic gas this potential contains kT ln p_at; for half a molecule it contains ½kT ln p_m. All other terms depend on temperature alone, so

p_at = c√p_m.

With p_at + p_m = p and s = √p_m, this becomes s² + cs − p = 0. Its positive root is

s = ½[−c + √(c² + 4p)].

For a rough bond energy of 5.1 eV, and nine atomic ground states treated as having equal energy, atoms supply 2.1 percent of the pressure (about 1.7 percent with the measured bond energy, the atomic fine structure and the real molecular levels). The molecular pressure is then 0.979p, and μ_O changes by

½ × 0.112 eV × ln 0.979 = −0.0012 eV.

The drop in formation energy grows from 1.290 to 1.291 eV. If the stated pressure is that of the molecules alone, there is no correction. Dissociation matters at the low-pressure end because p_at/p_m = c/√p_m grows as the gas is thinned.

**Variation 2: the sites of the glass differ**

*Let the vacancy energies in amorphous silica have a Gaussian spread σ = 0.3 eV about 5.5 eV. What happens to the densities and to their ratio?*

For a site whose energy differs from the mean by u, the dilute vacant fraction is e^(−(E_f+u)/kT). Averaging requires the exponent

−u²/(2σ²) − u/kT = −(u + σ²/kT)²/(2σ²) + σ²/[2(kT)²].

The shifted Gaussian integrates to the same value as the original one, so

⟨x⟩ = e^(−E_f/kT) exp{σ²/[2(kT)²]}.

The last factor is exp[0.09/(2 × 0.01255)] ≈ 36. The densities rise to about 4×10⁸ and 4×10¹³ cm⁻³. The factor contains no pressure, so the ratio remains 10⁵; numerical averaging with the full expression for x gives 1.000×10⁵.

The dilute form is justified because the sites that contribute most lie σ²/kT = 0.80 eV below the mean. Even at the low pressure their formation energy is 2.73 − 0.80 = 1.93 eV, about 17 kT. Disorder thus changes how many vacancies there are, while the pressure still shifts the formation energy of every site by the same 1.29 eV.

The remaining digits are in the numerical output below.

Table of computed values

```
temperature: 1300 K
thermal energy kT: 0.11203 eV
high O2 pressure: 760 Torr
low O2 pressure: 7.60e-08 Torr
ln(p_low/p_high): -23.0259
formation-energy shift, formula: -1.2897 eV
same shift, converted: -0.04740 hartree
same shift, explicit box levels: -1.2898 eV
shift per pressure decade: -0.1290 eV
wrong shift if the half is forgotten: -2.5795 eV
O2 bond length (rough input): 1.2 angstrom
O2 vibrational quantum (rough input): 0.20 eV
O atom mass (input): 16 u
internal factor q_int, explicit sum: 1113.5
mu_O at high pressure, formula: -1.483 eV
mu_O at high pressure, box levels: -1.483 eV
mu_O at low pressure, formula: -2.773 eV
mu_O at low pressure, box levels: -2.772 eV
E0 (rough input): 5.5 eV
E_f at high pressure: 4.02 eV
E_f at low pressure: 2.73 eV
volume per O site (rough): 23 angstrom^3
O site density: 4.3e+22 cm^-3
vacancy density at high pressure: 1.2e+07 cm^-3
vacancy density at low pressure: 1.2e+12 cm^-3
vacancy density ratio low/high: 1.000e+05
closed-system test, E0 used: 3.5 eV
closed-system vacant fraction, high p: 1.514e-08
closed-system vacant fraction, low p: 1.511e-03
closed-system ratio low/high: 9.981e+04
O2 bond energy (rough input): 5.1 eV
O atoms in gas at low pressure: 2.1 percent
mu_O change by dissociation: -1.2e-03 eV
mu_O change by gas forces, high p: 1.3e-05 eV
quantum degeneracy parameter, high p: 3.5e-09
pressure work on one O site volume: 1.5e-05 eV
change of shift for 10 K error: 0.0099 eV
site-energy spread (rough input): 0.3 eV
vacancy density factor from spread: 36
density ratio low/high with spread: 1.000e+05
mu_O floor for silica (rough input): -4.7 eV
O2 pressure at that floor: 9e-23 Torr
E_f at that floor: 0.8 eV
```
